# When real-space projection of nonlocal PAW terms needs fewer operations: test program

```python
"""
Result under test: applying separable nonlocal PAW terms to all bands costs
  reciprocal space  W_G = 2 b n_p n_pw N^3,   n_pw  = V G^3 / (6 pi^2)
  real space        W_R = 2 b n_p N_sph N^2,  N_sph = (4 pi/3) R^3 / h^3
so real space needs fewer operations above N* = 8 gamma^3 R^3 / V atoms.
N: atoms, b: bands per atom, n_p: projectors per atom, V: volume per atom,
G: plane-wave cutoff, R: projector radius, h = pi/(gamma G): grid spacing.
One operation = one multiply-add per projector, band and point.
Lengths in angstrom, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import next_fast_len
from scipy.optimize import brentq
from scipy.special import spherical_jn

rng = np.random.default_rng(7)
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
EDGE = 4.0
ATOMS_PER_CUBE = 4
VOL_ATOM = EDGE**3 / ATOMS_PER_CUBE
ECUT = 300.0
GCUT = np.sqrt(ECUT / HB2_2M)
BANDS_PER_ATOM = 2
N_PROJ = 8
FCC = EDGE * np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
OFFSET = np.array([0.031, 0.052, 0.073])    # atoms lie off the grid points


def wave_vectors(reps, gcut):
    """Enumerate all plane waves of a supercell inside the cutoff sphere."""
    lengths = EDGE * np.array(reps)
    top = np.floor(gcut * lengths / (2 * np.pi)).astype(int)
    axes = [np.arange(-t, t + 1) for t in top]
    m = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    g = 2 * np.pi * m / lengths
    keep = np.sum(g**2, axis=1) <= gcut**2
    return m[keep], g[keep]


def sphere_points(center, radius, h):
    """Enumerate grid points within the radius of a center."""
    axes = [np.arange(np.ceil((c - radius) / h),
                      np.floor((c + radius) / h) + 1).astype(int)
            for c in center]
    idx = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    disp = idx * h - center
    keep = np.sum(disp**2, axis=1) < radius**2
    return idx[keep], disp[keep]


def projectors_real(disp, radius):
    """Two s and two p sets, smooth and zero outside the radius."""
    x = disp.T / radius
    t = 1 - np.sum(x**2, axis=0)
    return np.vstack([t**4, t**5, x * t**4, x * t**5])


def projectors_fourier(g, radius):
    """Fourier integrals of the same functions by radial quadrature."""
    size = np.linalg.norm(g, axis=1)
    unique, back = np.unique(np.round(size, 9), return_inverse=True)
    back = np.ravel(back)
    node, weight = np.polynomial.legendre.leggauss(80)
    r = radius * (node + 1) / 2
    w = weight * radius / 2 * 4 * np.pi * r**2
    t = 1 - (r / radius)**2
    j0 = spherical_jn(0, np.outer(unique, r))
    j1 = spherical_jn(1, np.outer(unique, r))
    unit = (g / np.where(size > 0, size, 1)[:, None]).T
    s_part = [(j0 @ (w * t**k))[back][None, :] for k in (4, 5)]
    p_part = [-1j * unit * (j1 @ (w * t**k * r / radius))[back]
              for k in (4, 5)]
    return np.vstack(s_part + p_part)


def atom_positions(reps):
    cells = np.array(list(np.ndindex(*reps))) * EDGE
    return (cells[:, None, :] + FCC[None]).reshape(-1, 3) + OFFSET


coupling = rng.normal(size=(N_PROJ, N_PROJ))
coupling = coupling + coupling.T            # an arbitrary Hermitian D matrix


def apply_reciprocal(reps, g, coeff, radius):
    volume = EDGE**3 * np.prod(reps)
    base = projectors_fourier(g, radius)
    result = np.zeros_like(coeff)
    work = 0
    for pos in atom_positions(reps):
        table = base * np.exp(-1j * (g @ pos))
        beta = table.conj() @ coeff / np.sqrt(volume)
        work += table.size * coeff.shape[1]
        result += table.T @ (coupling @ beta) / np.sqrt(volume)
        work += table.size * coeff.shape[1]
    return result, work


def apply_real(reps, m, coeff, radius, n_edge):
    volume = EDGE**3 * np.prod(reps)
    shape = tuple(n_edge * np.array(reps))
    h = EDGE / n_edge
    total = int(np.prod(shape))
    where = tuple((m % np.array(shape)).T)
    tables = []
    for pos in atom_positions(reps):
        idx, disp = sphere_points(pos, radius, h)
        flat = np.ravel_multi_index(tuple((idx % np.array(shape)).T), shape)
        tables.append((flat, projectors_real(disp, radius)))
    result = np.zeros_like(coeff)
    work = 0
    for band in range(coeff.shape[1]):
        box = np.zeros(shape, complex)
        box[where] = coeff[:, band]
        psi = np.fft.ifftn(box).ravel() * total / np.sqrt(volume)
        out = np.zeros(total, complex)
        for flat, table in tables:
            beta = h**3 * (table @ psi[flat])
            work += table.size
            np.add.at(out, flat, (coupling @ beta) @ table)
            work += table.size
        back = np.fft.fftn(out.reshape(shape)) * h**3 / np.sqrt(volume)
        result[:, band] = back[where]
    return result, work


def random_bands(n_pw, n_bands):
    c = rng.normal(size=(n_pw, n_bands)) + 1j * rng.normal(size=(n_pw, n_bands))
    return c / np.linalg.norm(c, axis=0)


def grid_edge(gamma):
    """FFT-friendly number of points along one cube edge."""
    return next_fast_len(int(np.ceil(gamma * GCUT * EDGE / np.pi)))


n_pw_atom = VOL_ATOM * GCUT**3 / (6 * np.pi**2)
print(f"cube edge {EDGE:.1f} A, volume per atom {VOL_ATOM:.1f} A^3")
print(f"cutoff {ECUT:.0f} eV, G_c = {GCUT:.3f} 1/A")
print(f"bands per atom {BANDS_PER_ATOM}, projectors per atom {N_PROJ}")
print(f"plane waves per atom (formula) {n_pw_atom:.1f}")

# Run both algorithms: same result, and work tallied from the arrays used.
R_MAIN = 2.0
work_g, work_r = {}, {}
for reps in [(1, 1, 1), (2, 2, 2)]:
    atoms = ATOMS_PER_CUBE * int(np.prod(reps))
    m, g = wave_vectors(reps, GCUT)
    coeff = random_bands(len(m), BANDS_PER_ATOM * atoms)
    ref, work_g[atoms] = apply_reciprocal(reps, g, coeff, R_MAIN)
    errors = {}
    for gamma in ((1.5, 2.0) if atoms == 4 else (2.0,)):
        res, work = apply_real(reps, m, coeff, R_MAIN, grid_edge(gamma))
        errors[gamma] = np.linalg.norm(res - ref) / np.linalg.norm(ref)
        assert errors[gamma] < 1e-3
        if gamma == 2.0:
            work_r[atoms] = work
        print(f"N={atoms}, gamma={gamma}: relative difference of results "
              f"{errors[gamma]:.1e}")
    if atoms == 4:
        assert errors[2.0] < errors[1.5]
    print(f"N={atoms}: plane waves {len(m)}, operations reciprocal "
          f"{work_g[atoms]:.3e}, real {work_r[atoms]:.3e}")
    law_g = 2 * BANDS_PER_ATOM * N_PROJ * n_pw_atom * atoms**3
    n_sph_law = 4 * np.pi / 3 * R_MAIN**3 / (EDGE / grid_edge(2.0))**3
    law_r = 2 * BANDS_PER_ATOM * N_PROJ * n_sph_law * atoms**2
    assert abs(work_g[atoms] / law_g - 1) < 0.04    # discrete plane waves
    assert abs(work_r[atoms] / law_r - 1) < 0.02    # discrete sphere surface
power_g = np.log(work_g[32] / work_g[4]) / np.log(8)
power_r = np.log(work_r[32] / work_r[4]) / np.log(8)
assert abs(power_g - 3) < 0.03 and abs(power_r - 2) < 0.01
print(f"measured powers of N: reciprocal {power_g:.3f}, real {power_r:.3f}")

# Alias bound: components below (2 gamma_eff - 1) G_c do no harm.
n_edge = grid_edge(2.0)
m, _ = wave_vectors((1, 1, 1), GCUT)
c = random_bands(len(m), 1)[:, 0]
box = np.zeros((n_edge,) * 3, complex)
box[tuple((m % n_edge).T)] = c
psi = np.fft.ifftn(box) * n_edge**3
rho = GCUT * EDGE / (2 * np.pi)


def grid_overlap(q):
    ex, ey, ez = [np.exp(-2j * np.pi * k * np.arange(n_edge) / n_edge)
                  for k in q]
    return np.einsum("i,j,k,ijk->", ex, ey, ez, psi, optimize=True) / n_edge**3


trial = rng.integers(-18, 19, size=(600, 3))
length = np.linalg.norm(trial, axis=1)
trial = trial[(length > rho) & (length < n_edge - rho)]
harmless = max(abs(grid_overlap(q)) for q in trial)
m_edge = int(np.floor(rho))
bad = np.array([n_edge - m_edge, 0, 0])
assert bad[0] > n_edge - rho
harmful = grid_overlap(bad)
partner = c[np.all(m == [-m_edge, 0, 0], axis=1)][0]
assert len(trial) > 100 and harmless < 1e-12
assert abs(harmful - partner) < 1e-12 and abs(harmful) > 1e-4
print(f"alias bound on gamma=2 grid: {(n_edge - rho) / rho:.3f} G_c")
print(f"false overlap: below bound {harmless:.0e}, above {abs(harmful):.1e}")

# Cutoff independence, with unrounded grids and enumerated counts.
for energy in (200.0, 300.0, 600.0):
    gc = np.sqrt(energy / HB2_2M)
    waves = len(wave_vectors((3, 3, 3), gc)[0]) / 108
    points = len(sphere_points(OFFSET, R_MAIN, np.pi / (2 * gc))[0])
    assert abs(points / waves / (64 * R_MAIN**3 / VOL_ATOM) - 1) < 0.04
    print(f"cutoff {energy:.0f} eV: sphere points {points}, plane waves/atom "
          f"{waves:.1f}, ratio {points / waves:.1f}")

# Break-even atom number: formula against enumeration of supercells.
chain = [(ATOMS_PER_CUBE * n, len(wave_vectors((n, 1, 1), GCUT)[0]))
         for n in range(1, 31)]
waves_108 = len(wave_vectors((3, 3, 3), GCUT)[0])
print("break-even N*: ideal grid, rounded grid, first supercell won")
for gamma in (1.5, 2.0):
    n_edge = grid_edge(gamma)
    h = EDGE / n_edge
    gamma_eff = np.pi / (h * GCUT)
    print(f"gamma={gamma}: {n_edge} points per edge, h={h:.4f} A, "
          f"gamma_eff={gamma_eff:.3f}, N* factor {(gamma_eff/gamma)**3:.3f}")
    for radius in (1.5, 2.0, 2.5):
        points = len(sphere_points(OFFSET, radius, h)[0])
        ideal = 8 * gamma**3 * radius**3 / VOL_ATOM
        rounded = 8 * gamma_eff**3 * radius**3 / VOL_ATOM
        first = next(n for n, waves in chain if waves > points)
        assert 0.95 * rounded <= first <= 1.05 * rounded + ATOMS_PER_CUBE
        print(f"  R={radius} A: sphere points {points}, N* {ideal:.1f}, "
              f"{rounded:.1f}, {first}; gain at N=108: "
              f"{waves_108 / points:.1f}")


# Operation law of the FFT from a counted recursive transform.
def counted_fft(x):
    n = len(x)
    if n == 1:
        return x, 0
    even, work_even = counted_fft(x[::2])
    odd, work_odd = counted_fft(x[1::2])
    turned = np.exp(-2j * np.pi * np.arange(n // 2) / n) * odd
    joined = np.concatenate([even + turned, even - turned])
    return joined, work_even + work_odd + 6 * turned.size + 2 * joined.size


signal = rng.normal(size=1024) + 0j
spectrum, fft_work = counted_fft(signal)
assert np.allclose(spectrum, np.fft.fft(signal))
assert fft_work == 5 * 1024 * 10
print(f"counted FFT of 1024 points: {fft_work} real operations")

# Break-even when two extra FFTs per band must be paid (8 flops per
# complex multiply-add), for R = 2 A and the gamma = 2 grid.
n_edge = grid_edge(2.0)
h = EDGE / n_edge
grid_atom = n_edge**3 / ATOMS_PER_CUBE
n_sph = 4 * np.pi / 3 * R_MAIN**3 / h**3


def balance(n):
    return (16 * N_PROJ * (n_pw_atom * n - n_sph)
            - 10 * grid_atom * np.log2(grid_atom * n))


n_shared = n_sph / n_pw_atom
n_extra = brentq(balance, n_shared, 1000)
points = len(sphere_points(OFFSET, R_MAIN, h)[0])
first = next(n for n, waves in chain
             if 16 * N_PROJ * n * waves > 16 * N_PROJ * n * points
             + 10 * grid_atom * n * np.log2(grid_atom * n))
assert 0.95 * n_extra <= first <= 1.05 * n_extra + ATOMS_PER_CUBE
print(f"R=2 A, gamma=2: grid points per atom {grid_atom:.0f}")
print(f"N* with shared FFTs {n_shared:.1f}, with two extra FFTs "
      f"{n_extra:.1f}, first supercell won {first}")
for s in (0.5, 1.0, 2.0, 3.0):
    print(f"relative cost s={s} of a real-space operation: "
          f"N* = {s * n_shared:.1f}")
print("success")
```

Output:

```
cube edge 4.0 A, volume per atom 16.0 A^3
cutoff 300 eV, G_c = 8.874 1/A
bands per atom 2, projectors per atom 8
plane waves per atom (formula) 188.8
N=4, gamma=1.5: relative difference of results 2.3e-05
N=4, gamma=2.0: relative difference of results 2.8e-06
N=4: plane waves 739, operations reciprocal 3.784e+05, real 3.714e+06
N=32, gamma=2.0: relative difference of results 2.5e-06
N=32: plane waves 6031, operations reciprocal 1.976e+08, real 2.377e+08
measured powers of N: reciprocal 3.010, real 2.000
alias bound on gamma=2 grid: 3.248 G_c
false overlap: below bound 2e-16, above 2.7e-02
cutoff 200 eV: sphere points 3286, plane waves/atom 102.5, ratio 32.1
cutoff 300 eV: sphere points 6047, plane waves/atom 188.3, ratio 32.1
cutoff 600 eV: sphere points 17111, plane waves/atom 534.7, ratio 32.0
break-even N*: ideal grid, rounded grid, first supercell won
gamma=1.5: 18 points per edge, h=0.2222 A, gamma_eff=1.593, N* factor 1.198
  R=1.5 A: sphere points 1288, N* 5.7, 6.8, 8; gain at N=108: 15.8
  R=2.0 A: sphere points 3060, N* 13.5, 16.2, 20; gain at N=108: 6.6
  R=2.5 A: sphere points 5968, N* 26.4, 31.6, 32; gain at N=108: 3.4
gamma=2.0: 24 points per edge, h=0.1667 A, gamma_eff=2.124, N* factor 1.198
  R=1.5 A: sphere points 3068, N* 13.5, 16.2, 20; gain at N=108: 6.6
  R=2.0 A: sphere points 7253, N* 32.0, 38.3, 40; gain at N=108: 2.8
  R=2.5 A: sphere points 14148, N* 62.5, 74.9, 76; gain at N=108: 1.4
counted FFT of 1024 points: 51200 real operations
R=2 A, gamma=2: grid points per atom 3456
N* with shared FFTs 38.3, with two extra FFTs 63.7, first supercell won 64
relative cost s=0.5 of a real-space operation: N* = 19.2
relative cost s=1.0 of a real-space operation: N* = 38.3
relative cost s=2.0 of a real-space operation: N* = 76.7
relative cost s=3.0 of a real-space operation: N* = 115.0
success
```
